# The cross-effect three-spin coupling at electron–nuclear frequency matching: a numerical check

```python
"""Cross-effect three-spin coupling of two electrons a, b and one nucleus n.

Result under test: for |K|, |A| and B much smaller than nu_n, and Delta near
nu_n, the states |alpha beta, up> and
|beta alpha, down> are coupled by V = -K*Bplus/(4*nu_n), so that the smallest
splitting is |K|*B/(2*nu_n).
  Delta : difference of the electron frequencies, nu_a - nu_b
  nu_n  : nuclear Larmor frequency (nuclear Zeeman term is -nu_n*Iz)
  K     : J - d/2; J exchange (J Sa.Sb), d secular dipolar constant
  Bplus : (Bx_a - Bx_b) + i(By_a - By_b), pseudosecular hyperfine difference
  A     : secular hyperfine difference A_a - A_b;  B = |Bplus|
All energies are ordinary frequencies in MHz; times are in microseconds.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

# spin operators, product order: electron a, electron b, nucleus
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
one = np.eye(2)
Sa = [np.kron(np.kron(s, one), one) for s in (sx, sy, sz)]
Sb = [np.kron(np.kron(one, s), one) for s in (sx, sy, sz)]
In = [np.kron(np.kron(one, one), s) for s in (sx, sy, sz)]


def secular_h(delta, nu_n, d, J, hyp_a, hyp_b, nu_e=0.0):
    """Secular Hamiltonian; hyp_i = (Bx, By, A) of electron i."""
    h = (nu_e + delta / 2) * Sa[2] + (nu_e - delta / 2) * Sb[2] - nu_n * In[2]
    h = h + d * (Sa[2] @ Sb[2] - (Sa[0] @ Sb[0] + Sa[1] @ Sb[1]) / 2)
    for k in range(3):
        h = h + J * Sa[k] @ Sb[k]
        h = h + (hyp_a[k] * Sa[2] + hyp_b[k] * Sb[2]) @ In[k]
    return h


def zq_block(*args):
    """States alpha-beta up, alpha-beta down, beta-alpha up, beta-alpha down."""
    h = secular_h(*args)
    outside = [0, 1, 6, 7]
    assert np.allclose(h[2:6][:, outside], 0)
    return h[2:6, 2:6]


def smallest_gap(matrix_of_delta, lower_level, lo, hi):
    """Minimum over Delta of the gap above the given sorted level."""
    def gap(delta):
        e = np.linalg.eigvalsh(matrix_of_delta(delta))
        return e[lower_level + 1] - e[lower_level]
    res = minimize_scalar(gap, bounds=(lo, hi), method="bounded",
                          options={"xatol": 1e-8, "maxiter": 1000})
    return res.fun, res.x


# ---- closed forms against diagonalization, including strong coupling ----
rng = np.random.default_rng(4)
worst_exact = 0.0
for _ in range(12):
    nu = rng.uniform(0.8, 1.5)
    d, J = rng.uniform(-0.5, 0.5, 2)
    ha, hb = rng.uniform(-0.8, 0.8, (2, 3))
    hb[2] = ha[2]                                  # A = 0, B arbitrary
    K = J - d / 2
    B = np.hypot(*(ha - hb)[:2])
    W2 = nu**2 + B**2 / 4
    D = rng.uniform(0.2, 2.0)
    root = 2 * np.sqrt(D**2 * W2 + K**2 * nu**2)
    outer = np.sqrt(D**2 + K**2 + W2 + root) / 2
    inner = np.sqrt(max(D**2 + K**2 + W2 - root, 0)) / 2
    e = np.linalg.eigvalsh(zq_block(D, nu, d, J, ha, hb))
    e = e - e.mean()
    assert np.allclose(e, [-outer, -inner, inner, outer], atol=1e-7)
    g, pos = smallest_gap(lambda x: zq_block(x, nu, d, J, ha, hb), 1, 0.01, 4)
    worst_exact = max(worst_exact, abs(g - abs(K) * B / (2 * np.sqrt(W2))))
    assert abs(pos - np.sqrt(W2 - K**2 * nu**2 / W2)) < 1e-4
assert worst_exact < 1e-6

# strong hyperfine with A nonzero, weak electron-electron coupling
strongA, strongB, weakK = 0.6, 0.5, 0.02
g_strong, pos_strong = smallest_gap(
    lambda x: zq_block(x, 1.0, 0.0, weakK, (strongB, 0, strongA), (0, 0, 0)),
    1, 0.5, 1.6)
phi1 = np.arctan2(strongB / 2, 1 - strongA / 2)
phi2 = np.arctan2(strongB / 2, 1 + strongA / 2)
g_axes = weakK * np.sin((phi1 + phi2) / 2)
assert abs(g_strong / g_axes - 1) < 2e-3
# weak pseudosecular part, A still large: second-order denominators
g_weakB, _ = smallest_gap(
    lambda x: zq_block(x, 1.0, 0.0, weakK, (0.02, 0, strongA), (0, 0, 0)),
    1, 0.5, 1.6)
g_second = weakK * 0.02 / (2 * (1 - strongA**2 / 4))
assert abs(g_weakB / g_second - 1) < 3e-3

# ---- worked example: point dipoles in a field along z ----
B0, r_ee, r_en = 9.4, 1.2, 0.4                      # tesla, nm, nm
th_ee, th_en, ph_en = np.radians([75.0, 45.0, 120.0])
gam_e = const.physical_constants["electron gyromag. ratio"][0]
gam_p = const.physical_constants["proton gyromag. ratio"][0]
unit = const.mu_0 / (4 * np.pi) * const.hbar / (2 * np.pi) * 1e27 * 1e-6
pos_b = r_ee * np.array([np.sin(th_ee), 0, np.cos(th_ee)])
pos_n = r_en * np.array([np.sin(th_en) * np.cos(ph_en),
                         np.sin(th_en) * np.sin(ph_en), np.cos(th_en)])


def dipolar_tensor(vec, gamma_product):
    r = np.linalg.norm(vec)
    n = vec / r
    return unit * gamma_product / r**3 * (np.eye(3) - 3 * np.outer(n, n))


T_ee = dipolar_tensor(pos_b, gam_e**2)
T_an = dipolar_tensor(pos_n, -gam_e * gam_p)        # opposite moment signs
T_bn = dipolar_tensor(pos_n - pos_b, -gam_e * gam_p)
nu_e = gam_e * B0 / (2 * np.pi) * 1e-6
nu_n = gam_p * B0 / (2 * np.pi) * 1e-6
d, J = T_ee[2, 2], 0.0
K = J - d / 2
hyp_a, hyp_b = T_an[2], T_bn[2]
diff = hyp_a - hyp_b
Bplus, A = diff[0] + 1j * diff[1], diff[2]
B = abs(Bplus)
V = -K * Bplus / (4 * nu_n)
gap_formula = 2 * abs(V)


def example_block(x):
    return zq_block(x, nu_n, d, J, hyp_a, hyp_b)


lo, hi = 0.95 * nu_n, 1.05 * nu_n
gap_num, delta0 = smallest_gap(example_block, 1, lo, hi)
delta_formula = np.sqrt(nu_n**2 - K**2)
assert abs(gap_num / gap_formula - 1) < 2e-3
assert abs(delta0 - delta_formula) < 0.01

# signed, complex coupling from the two exact eigenvectors of the pair
e4, v4 = np.linalg.eigh(example_block(delta0))
left, _, right = np.linalg.svd(v4[[0, 3]][:, [1, 2]])
U = left @ right
V_num = (U @ np.diag(e4[[1, 2]]) @ U.conj().T)[1, 0]
assert abs(V_num - V) < 5e-3 * abs(V)

# one path at a time: delete one intermediate state
keep1, keep2 = np.ix_([0, 1, 3], [0, 1, 3]), np.ix_([0, 2, 3], [0, 2, 3])
gap_path1, _ = smallest_gap(lambda x: example_block(x)[keep1], 0, lo, hi)
gap_path2, _ = smallest_gap(lambda x: example_block(x)[keep2], 1, lo, hi)
assert abs(gap_path1 / gap_formula - 0.5) < 0.01
assert abs(gap_path2 / gap_formula - 0.5) < 0.01

# equal hyperfine couplings: the secular anticrossing must close
gap_equal, _ = smallest_gap(
    lambda x: zq_block(x, nu_n, d, J, hyp_a, hyp_a), 1, lo, hi)
assert gap_equal < 0.01 * gap_formula


# all nonsecular dipolar and hyperfine terms restored
def full_h(delta):
    h = (nu_e + delta / 2) * Sa[2] + (nu_e - delta / 2) * Sb[2] - nu_n * In[2]
    for i in range(3):
        for j in range(3):
            h = h + T_ee[i, j] * Sa[i] @ Sb[j]
            h = h + (T_an[i, j] * Sa[i] + T_bn[i, j] * Sb[i]) @ In[j]
    return h


gap_full, delta_full = smallest_gap(full_h, 3, lo, hi)
assert abs(gap_full / gap_formula - 1) < 0.01


# time evolution from alpha-beta up to beta-alpha down, without decoherence
def flip_probability(delta, time):
    u = expm(-2j * np.pi * time * example_block(delta))
    return abs(u[3, 0])**2


t_flip = 1 / (2 * gap_formula)
p_match = flip_probability(delta0, t_flip)
t_off = t_flip / np.sqrt(2)
p_off = flip_probability(delta0 + gap_formula, t_off)
assert abs(p_match - 1) < 5e-3 and abs(p_off - 0.5) < 5e-3
for frac in (0.2, 0.5, 0.8):
    p = flip_probability(delta0, frac * t_flip)
    assert abs(p - np.sin(np.pi * frac / 2)**2) < 5e-3

# field dependence at fixed geometry, matching point found anew
field_rows = []
for scale in (0.5, 1.0, 2.0):
    nn = scale * nu_n
    g, _ = smallest_gap(lambda x: zq_block(x, nn, d, J, hyp_a, hyp_b),
                        1, 0.95 * nn, 1.05 * nn)
    field_rows.append((scale * B0, g))
    assert abs(g * scale / gap_num - 1) < 5e-3

print(f"field B0 = {B0:.1f} T")
print(f"electron-electron distance = {r_ee:.1f} nm")
print(f"electron-electron axis to field = {np.degrees(th_ee):.0f} deg")
print(f"proton distance from electron a = {r_en:.1f} nm")
print(f"proton polar angle = {np.degrees(th_en):.0f} deg")
print(f"proton azimuth = {np.degrees(ph_en):.0f} deg")
print(f"mean electron frequency = {nu_e/1000:.2f} GHz")
print(f"proton frequency nu_n = {nu_n:.3f} MHz")
print(f"dipolar constant d = {d:.3f} MHz")
print(f"exchange J = {J:.1f} MHz")
print(f"flip-flop constant K = {K:.3f} MHz")
print("electron a (Bx, By, A) =", np.round(hyp_a, 4), "MHz")
print("electron b (Bx, By, A) =", np.round(hyp_b, 4), "MHz")
print(f"difference A = {A:.4f} MHz")
print(f"difference Bplus = {Bplus:.4f} MHz")
print(f"modulus B = {B:.4f} MHz")
print(f"V, formula = {V*1000:.3f} kHz")
print(f"V, from eigenvectors = {V_num*1000:.3f} kHz")
print(f"|V|, formula = {abs(V)*1000:.3f} kHz")
print(f"splitting, formula = {gap_formula*1000:.3f} kHz")
print(f"splitting, secular diagonalization = {gap_num*1000:.3f} kHz")
print(f"splitting, nonsecular terms kept = {gap_full*1000:.3f} kHz")
print(f"matching Delta, sqrt(nu_n^2-K^2) = {delta_formula:.3f} MHz")
print(f"matching Delta, secular diagonalization = {delta0:.3f} MHz")
print(f"matching Delta, nonsecular terms kept = {delta_full:.3f} MHz")
print(f"splitting, path via alpha-beta down = {gap_path1*1000:.3f} kHz")
print(f"splitting, path via beta-alpha up = {gap_path2*1000:.3f} kHz")
print(f"secular splitting, equal hyperfine = {gap_equal*1000:.3f} kHz")
print(f"full flip time = {t_flip:.2f} us")
print(f"flip probability at that time = {p_match:.4f}")
print(f"detuned by one splitting: time = {t_off:.2f} us")
print(f"detuned flip probability = {p_off:.4f}")
for field, g in field_rows:
    print(f"splitting at {field:.1f} T = {g*1000:.3f} kHz")
print("strong-hyperfine test, in units of nu_n:")
print(f"  A = {strongA}, B = {strongB}, K = {weakK}")
print(f"  splitting, diagonalization = {g_strong:.6f}")
print(f"  splitting, tilted-axes formula = {g_axes:.6f}")
print(f"  splitting, simple K*B/2 = {weakK*strongB/2:.6f}")
print("tests ok")
```

Running it gives:

```
field B0 = 9.4 T
electron-electron distance = 1.2 nm
electron-electron axis to field = 75 deg
proton distance from electron a = 0.4 nm
proton polar angle = 45 deg
proton azimuth = 120 deg
mean electron frequency = 263.43 GHz
proton frequency nu_n = 400.228 MHz
dipolar constant d = 24.064 MHz
exchange J = 0.0 MHz
flip-flop constant K = -12.032 MHz
electron a (Bx, By, A) = [-0.9265  1.6048  0.6177] MHz
electron b (Bx, By, A) = [ 0.0021 -0.0004 -0.034 ] MHz
difference A = 0.6517 MHz
difference Bplus = -0.9286+1.6052j MHz
modulus B = 1.8545 MHz
V, formula = -6.979+12.064j kHz
V, from eigenvectors = -6.979+12.064j kHz
|V|, formula = 13.938 kHz
splitting, formula = 27.875 kHz
splitting, secular diagonalization = 27.875 kHz
splitting, nonsecular terms kept = 27.855 kHz
matching Delta, sqrt(nu_n^2-K^2) = 400.047 MHz
matching Delta, secular diagonalization = 400.048 MHz
matching Delta, nonsecular terms kept = 400.048 MHz
splitting, path via alpha-beta down = 13.947 kHz
splitting, path via beta-alpha up = 13.925 kHz
secular splitting, equal hyperfine = 0.003 kHz
full flip time = 17.94 us
flip probability at that time = 0.9996
detuned by one splitting: time = 12.68 us
detuned flip probability = 0.5000
splitting at 4.7 T = 55.750 kHz
splitting at 9.4 T = 27.875 kHz
splitting at 18.8 T = 13.938 kHz
strong-hyperfine test, in units of nu_n:
  A = 0.6, B = 0.5, K = 0.02
  splitting, diagonalization = 0.005267
  splitting, tilted-axes formula = 0.005267
  splitting, simple K*B/2 = 0.005000
tests ok
```
